\section*{Premises, conventions, result}

I take a discharge tube of inner radius $R=$ 2.5~cm, the geometry of an O$_2$ downstream asher, driven at 27.12~MHz by a coil of $N$ turns spread evenly over a length $l$. I want the power $P$ that the plasma absorbs and the smallest coil current that sustains it.

Both derivations below use these premises.
\begin{itemize}
\item The solenoid is long, $l\gg R$, so I drop end effects and let every field depend on $r$ alone. The electric field is azimuthal, which excludes capacitive coupling from the coil.
\item The plasma fills $r<R$ with uniform electron density $n$ and uniform collision frequency $\nu$ for momentum transfer. The electrons form a cold fluid, and the ions carry no current at the drive frequency.
\item A space-charge field balances the radial force on the electrons, so their motion at the drive frequency is azimuthal.
\item The tube is narrow compared with the free-space wavelength, $\omega R/c\ll1$, and the tube wall carries no conduction current.
\item Collisions are rare on the scale of the drive, $\nu\ll\omega$.
\end{itemize}

Fields are real parts of complex amplitudes times $e^{-i\omega t}$. The coil current $I$ is a peak value, taken real. The electron has charge $-e$ and mass $m$. I write $J_q$ for Bessel functions and $\mathcal I_q$ for modified Bessel functions, to keep the latter apart from the current. The coil by itself produces the axial field $H_0=NI/l$ inside the tube.

The density enters through the collisionless skin depth $\delta$ and the ratio $x$:
\begin{equation}
\delta=\sqrt{\frac{m}{\mu_0ne^2}}=\frac{c}{\omega_p},\qquad
x=\frac R\delta,\qquad
n=n_1x^2,\qquad n_1=\frac{m}{\mu_0e^2R^2}.
\label{eq:defs}
\end{equation}
Here $\omega_p=\sqrt{ne^2/(\varepsilon_0m)}$, and $n_1$ is the density at which $\delta=R$.

The result to be derived, to leading order in $\nu/\omega$ and $\omega R/c$, is
\begin{equation}
P=\frac{\pi}{2}\,\mu_0\nu R^2\,\frac{N^2I^2}{l}\,\Phi(x),
\label{eq:result}
\end{equation}
with a function $\Phi$ whose limits give
\begin{equation}
P\to\frac{\pi ne^2\nu\mu_0^2N^2I^2R^4}{16\,m\,l}\quad(\delta\gg R),\qquad
P\to\frac{\pi}{2}\,\frac{\mu_0\nu R\,\delta\,N^2I^2}{l}\quad(\delta\ll R).
\label{eq:limits}
\end{equation}
The first limit grows as $I^2n$, the second as $I^2n^{-1/2}$.

For the losses I write
\begin{equation}
P_{\rm loss}=e\,n\,u_B\,A_{\rm eff}\,E_T ,
\label{eq:loss}
\end{equation}
where $u_B$ is the Bohm speed, $A_{\rm eff}$ the effective loss area, and $eE_T$ the energy lost per electron--ion pair, so that $E_T$ is a voltage. I hold $\nu$, $u_B$, $A_{\rm eff}$ and $E_T$ fixed as $n$ and $I$ vary. The balance $P=P_{\rm loss}$ then has a solution with $n>0$ if and only if $I>I_{\min}$, where
\begin{equation}
I_{\min}^2=\frac{16\,m\,l\,u_BA_{\rm eff}E_T}{\pi e\nu\mu_0^2N^2R^4},
\label{eq:imin}
\end{equation}
and for $I\gg I_{\min}$ the density follows
\begin{equation}
n\to4n_1\left(\frac{I}{I_{\min}}\right)^{4/3}.
\label{eq:far}
\end{equation}

\section*{Route 1: permittivity, wave equation, energy flux}

\subsection*{The field in the plasma}

The momentum equation of the electrons is $-i\omega mv=-eE-m\nu v$, which gives the current density
\begin{equation}
J=-nev=\frac{ne^2}{m(\nu-i\omega)}\,E .
\end{equation}
I add the displacement current $-i\omega\varepsilon_0E$ and collect both terms in a relative permittivity:
\begin{equation}
\nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon_p\mathbf E,\qquad
\varepsilon_p=1-\frac{\omega_p^2}{\omega(\omega+i\nu)} .
\label{eq:eps}
\end{equation}
With $H_z(r)$ and $E_\varphi(r)$ as the nonzero components, the laws of Ampère and Faraday read
\begin{equation}
\frac{dH_z}{dr}=i\omega\varepsilon_0\varepsilon_pE_\varphi,\qquad
\frac1r\frac{d}{dr}(rE_\varphi)=i\omega\mu_0H_z .
\label{eq:maxwell}
\end{equation}
Eliminating $E_\varphi$ leaves
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{dH_z}{dr}\right)+k^2H_z=0,\qquad
k^2=\frac{\omega^2}{c^2}\,\varepsilon_p .
\end{equation}
Between plasma and coil there is no conduction current, and the displacement current is dropped because $\omega R/c\ll1$. So $H_z$ is constant there and equals $NI/l$, which fixes the value at $r=R$. The solution regular on the axis is
\begin{equation}
H_z=\frac{NI}{l}\,\frac{J_0(kr)}{J_0(kR)},\qquad
E_\varphi=i\omega\mu_0\,\frac{NI}{l}\,\frac{J_1(kr)}{kJ_0(kR)} .
\label{eq:fields}
\end{equation}
The second expression satisfies Faraday's law because $d[rJ_1(kr)]/dr=krJ_0(kr)$.

\subsection*{Power through the surface}

The time-averaged radial energy flux is $\frac12{\rm Re}(E_\varphi H_z^*)$, counted positive outward. The plasma absorbs what flows inward through the area $2\pi Rl$:
\begin{equation}
P=-\pi Rl\,{\rm Re}\left[E_\varphi(R)H_0\right]
=\pi R^2l\,\omega\mu_0H_0^2\;{\rm Im}\,\frac{J_1(kR)}{kR\,J_0(kR)} .
\label{eq:poynting}
\end{equation}
This form does not yet use $\nu\ll\omega$.

I now set $s=-k^2R^2$. From \eqref{eq:eps},
\begin{equation}
s=\frac{x^2}{1+i\nu/\omega}-\left(\frac{\omega R}{c}\right)^2,\qquad
\frac{J_1(kR)}{kR\,J_0(kR)}=\frac{\mathcal I_1(\sqrt s)}{\sqrt s\,\mathcal I_0(\sqrt s)}\equiv G(s).
\end{equation}
To leading order in the two small parameters, the real part of $s$ is $x^2$ and its imaginary part is $-x^2\nu/\omega$. The function $G$ is real for real positive $s$, so a first-order expansion gives
\begin{equation}
{\rm Im}\,G=-\frac\nu\omega\,x^2G'(x^2)
=-\frac{\nu}{2\omega}\,x\frac{d}{dx}\left[\frac{\mathcal I_1(x)}{x\,\mathcal I_0(x)}\right].
\end{equation}
With $\mathcal I_0'=\mathcal I_1$ and $\mathcal I_1'=\mathcal I_0-\mathcal I_1/x$ the derivative becomes
\begin{equation}
\Phi(x)\equiv-x\frac{d}{dx}\left[\frac{\mathcal I_1}{x\,\mathcal I_0}\right]
=\frac{\mathcal I_1^2(x)}{\mathcal I_0^2(x)}+\frac{2\,\mathcal I_1(x)}{x\,\mathcal I_0(x)}-1 .
\label{eq:phi}
\end{equation}
Hence ${\rm Im}\,G=\nu\Phi/(2\omega)$, and \eqref{eq:poynting} turns into \eqref{eq:result}. The frequency has cancelled.

\subsection*{The two limits}

For small $x$ the power series of the Bessel functions give
\begin{equation}
\frac{\mathcal I_1(x)}{x\,\mathcal I_0(x)}=\frac12-\frac{x^2}{16}+\frac{x^4}{96}-\dots,\qquad
\Phi=\frac{x^2}{8}-\frac{x^4}{24}+\dots
\label{eq:small}
\end{equation}
I put $\Phi=x^2/8$ with $x^2=\mu_0ne^2R^2/m$ into \eqref{eq:result} and obtain the first limit in \eqref{eq:limits}.

For large $x$ the ratio is $\mathcal I_1/\mathcal I_0=1-1/(2x)+O(x^{-2})$. Its square contributes $1-1/x$ and the middle term of \eqref{eq:phi} contributes $2/x$, so $\Phi=1/x+O(x^{-2})$. With $1/x=\delta/R$ this is the second limit in \eqref{eq:limits}.

\subsection*{Balance}

I divide \eqref{eq:result} by \eqref{eq:loss} and insert $n=n_1x^2$ and \eqref{eq:imin}. The condition $P=P_{\rm loss}$ becomes
\begin{equation}
\frac{8\,\Phi(x)}{x^2}=\left(\frac{I_{\min}}{I}\right)^2 .
\label{eq:balance}
\end{equation}
By \eqref{eq:small} the left side tends to 1 as $x\to0$, and for large $x$ it tends to 0 as $8/x^3$. What remains is to show that it falls steadily in between.

For this I write the same power as a volume integral. The real part of the conductivity is $ne^2\nu/(m\omega^2)$ to first order in $\nu$, so the field may be taken at $\nu=0$:
\begin{equation}
P=\frac{ne^2\nu}{2m\omega^2}\int|E_\varphi|^2\,dV,\qquad
|E_\varphi(r)|=\frac{\omega\mu_0H_0}{r}\int_0^r\frac{\mathcal I_0(r'/\delta)}{\mathcal I_0(R/\delta)}\,r'dr' .
\label{eq:volume}
\end{equation}
With $r'=uR$ and $u<1$, the logarithm of the screening factor has the derivative
\begin{equation}
\frac{d}{dx}\ln\frac{\mathcal I_0(ux)}{\mathcal I_0(x)}
=u\,\frac{\mathcal I_1(ux)}{\mathcal I_0(ux)}-\frac{\mathcal I_1(x)}{\mathcal I_0(x)} .
\end{equation}
The ratio $\mathcal I_1/\mathcal I_0$ is the derivative of $\ln\mathcal I_0$. Because $\mathcal I_0(x)=\pi^{-1}\int_0^\pi e^{x\cos\theta}d\theta$, the second derivative of $\ln\mathcal I_0$ is the variance of $\cos\theta$ under the weight $e^{x\cos\theta}$, which is positive. So $\mathcal I_1/\mathcal I_0$ increases with its argument, and the derivative above is negative.

The magnetic field at every inner radius therefore falls as the density rises. The enclosed flux and $|E_\varphi|$ fall with it, and so does $P/n$ at fixed current. Since $P/n\propto\Phi/x^2$, the left side of \eqref{eq:balance} decreases strictly from 1 to 0. There is one solution for $I>I_{\min}$ and none with $n>0$ for $I\le I_{\min}$.

For $I\gg I_{\min}$ the solution lies at large $x$. There $8/x^3=(I_{\min}/I)^2$, hence $x=2(I/I_{\min})^{2/3}$, and $n=n_1x^2$ gives \eqref{eq:far}. Just above threshold, \eqref{eq:small} turns the left side into $1-x^2/3$, so that
\begin{equation}
n\simeq3n_1\left[1-\left(\frac{I_{\min}}{I}\right)^2\right].
\label{eq:near}
\end{equation}
The density thus grows continuously from zero.

\section*{Route 2: electron momentum and current modes}

\subsection*{Motion and drag}

This time I use neither a permittivity nor an energy flux. I drop the displacement current at the outset and describe the field by an azimuthal vector potential $A(r)$ with $E=-\partial A/\partial t$. Without collisions an electron obeys
\begin{equation}
m\frac{dv}{dt}=-eE=e\frac{\partial A}{\partial t}\quad\Longrightarrow\quad v=\frac{eA}{m}
\end{equation}
for the oscillating part of its velocity. This is the conservation of canonical angular momentum at fixed radius.

The drag force $-m\nu v$ removes the average power $\frac12m\nu|v|^2$ from each electron. In a periodic state the kinetic energy returns to its value after each cycle, so the field must supply this power. To first order in $\nu$ I may use the collisionless velocity:
\begin{equation}
P=\frac{nm\nu}{2}\int|v|^2dV=\frac{\pi l\nu}{\mu_0\delta^2}\int_0^RA^2\,r\,dr .
\label{eq:drag}
\end{equation}

\subsection*{Modes of the plasma current}

I split the potential into the part of the coil and the part of the plasma, $A=\mu_0H_0r/2+a(r)$. The plasma current forms a long cylinder of circulating current, whose magnetic field vanishes outside it. So the plasma part obeys
\begin{equation}
\frac1r\frac{d}{dr}(ra)=0\quad\text{at } r=R .
\end{equation}
The functions $J_1(j_qr/R)$ satisfy this condition if $j_q$ is the $q$-th positive zero of $J_0$. They are the eigenfunctions of a Sturm--Liouville problem and form a complete orthogonal set on $0<r<R$ with weight $r$.

The coil potential is proportional to $r$, which has the expansion
\begin{equation}
r=\sum_qb_qJ_1\!\left(\frac{j_qr}{R}\right),\qquad
b_q=\frac{\int_0^Rr^2J_1(j_qr/R)\,dr}{\int_0^RrJ_1^2(j_qr/R)\,dr}=\frac{4R}{j_q^2J_1(j_q)} .
\label{eq:coef}
\end{equation}
Here the numerator is $R^3J_2(j_q)/j_q$ with $J_2(j_q)=2J_1(j_q)/j_q$, and the denominator is $R^2J_1^2(j_q)/2$.

The current density is $-nev=-A/(\mu_0\delta^2)$. For one mode the double curl multiplies $a_q$ by $(j_q/R)^2$, so Ampère's law reads
\begin{equation}
\frac{j_q^2}{R^2}\,a_q=-\frac{A_q}{\delta^2},\qquad A_q=\frac{\mu_0H_0}{2}b_q+a_q .
\end{equation}
Each mode responds to its own share of the coil field, with no coupling to the others:
\begin{equation}
A_q=\frac{\mu_0H_0}{2}\,b_q\,\frac{j_q^2}{j_q^2+x^2} .
\label{eq:mode}
\end{equation}
The last factor is the screening of mode $q$.

\subsection*{The power as a sum}

I insert \eqref{eq:mode} into \eqref{eq:drag}. By orthogonality the cross terms vanish, and each square contributes $b_q^2R^2J_1^2(j_q)/2=8R^4/j_q^4$. The result is
\begin{equation}
P=2\pi\mu_0\nu R^2\,\frac{N^2I^2}{l}\sum_q\frac{x^2}{(j_q^2+x^2)^2} .
\label{eq:sum}
\end{equation}
This has the form \eqref{eq:result} with
\begin{equation}
\Phi(x)=4x^2\sum_q\frac{1}{(j_q^2+x^2)^2} .
\label{eq:phisum}
\end{equation}

For small $x$ I need $\sum_qj_q^{-4}$. Parseval's theorem for the expansion \eqref{eq:coef} supplies it:
\begin{equation}
\int_0^Rr^2\,r\,dr=\frac{R^4}{4}=8R^4\sum_q\frac1{j_q^4}\quad\Longrightarrow\quad\sum_q\frac1{j_q^4}=\frac1{32} .
\end{equation}
So $\Phi\to x^2/8$, and \eqref{eq:sum} reproduces the first limit in \eqref{eq:limits}.

For large $x$ many modes contribute. The spacing of the zeros tends to $\pi$, so with $u=j_q/x$ the sum becomes an integral:
\begin{equation}
\Phi\to\frac{4}{\pi x}\int_0^\infty\frac{du}{(1+u^2)^2}=\frac{4}{\pi x}\cdot\frac\pi4=\frac1x .
\end{equation}
This is the second limit in \eqref{eq:limits}.

\subsection*{Balance from the sum}

At fixed current the drag power per electron is proportional to $\sum_q(j_q^2+x^2)^{-2}$. Every term decreases as $x$ grows, so $P/n$ has its supremum at vanishing density. Equating \eqref{eq:sum} and \eqref{eq:loss} gives
\begin{equation}
32\sum_q\frac1{(j_q^2+x^2)^2}=\frac{16\,m\,l\,u_BA_{\rm eff}E_T}{\pi e\nu\mu_0^2N^2R^4I^2} .
\end{equation}
The left side starts from 1 at $x=0$ and falls steadily to 0. A solution with $x>0$ exists if and only if the right side is below 1, which is the condition $I>I_{\min}$ with \eqref{eq:imin}. For large $x$ the left side tends to $8/x^3$. Then $x^3=8(I/I_{\min})^2$, and the density follows \eqref{eq:far}.

\section*{Numbers for a model tube}

I assume a coil of 20 turns over 25~cm, a collision frequency of 1.5 × 10⁷~s$^{-1}$, an electron temperature of 3~eV and $E_T=$ 60~V. The ion is O$_2^+$ with mass 32~amu, so $u_B=\sqrt{k_BT_e/M}=$ 3010~m/s. For the loss area I take the side wall times an assumed ratio $h=$ 0.4 of edge density to bulk density, $A_{\rm eff}=2\pi Rlh$. The small parameters are $\nu/\omega=$ 0.0880 and $\omega R/c=$ 0.0142.

With this area \eqref{eq:imin} simplifies to
\begin{equation}
\frac{NI_{\min}}{l}=\sqrt{\frac{32\,m\,h\,u_BE_T}{e\nu\mu_0^2R^3}} ,
\end{equation}
which is 188~A/m. The minimum sustaining current is $I_{\min}=$ 2.35~A peak.

I now assume an operating current of 10~A peak. The density scale is $n_1=$ 4.52 × 10¹⁶~m$^{-3}$, and the root of \eqref{eq:balance} is $x=$ 4.80. This means $n=$ 1.04 × 10¹⁸~m$^{-3}$, $\delta=$ 5.21~mm and an absorbed power of 473~W. The far-above law \eqref{eq:far} gives the larger density 1.24 × 10¹⁸~m$^{-3}$.

At the same density and current, \eqref{eq:poynting} with the complex $k$ gives 472~W, a relative difference of 0.13~\%. In the mode picture the lowest mode takes a fraction 0.957 of the power at vanishing density and 0.695 at the operating point.

\section*{What each route assumes}

Both routes need the long solenoid, the uniform cylinder, cold electrons moving azimuthally, and a narrow tube. For the threshold both need $\nu$, $u_B$, $A_{\rm eff}$ and $E_T$ independent of $n$ and $I$.

Route 1 assumes a local linear response, expressed by $\varepsilon_p$, at a single frequency. It obtains the power from the fields at the surface. The condition $\nu\ll\omega$ enters after \eqref{eq:poynting}, so that equation holds for any $\nu/\omega$ under the other premises. The displacement current inside the plasma is kept up to the same point. Uniqueness of the balance rests on the monotonic growth of $\mathcal I_1/\mathcal I_0$.

Route 2 assumes $\nu\ll\omega$ from the start, because it computes the drag on a collisionless motion. It also leaves out the displacement current from the start. It requires the completeness of the modes and, for the dense limit, the asymptotic spacing $\pi$ of the zeros of $J_0$. Uniqueness of the balance follows term by term from the sum.